# Appendix: Skew scattering from the third-order Born term

## 1. Premises and conventions

Independent electrons of charge $-e$ and mass $m$ move in a box of volume $L^3$ with periodic boundary conditions. Their unperturbed states are plane waves $|\mathbf k\rangle$ with energy $E_k=\hbar^2k^2/2m$ and velocity $\mathbf v=\hbar\mathbf k/m$. The box contains $N_i$ identical static impurities at independent, uniformly distributed positions $\mathbf R_j$, and $n_i=N_i/L^3$. Scattering conserves spin and is the same for both spin directions, so sums over states refer to one spin and the current receives a factor 2. No magnetic field acts on the electrons.

Let $U_{\mathbf k'\mathbf k}=\langle\mathbf k'|U|\mathbf k\rangle$ be the matrix element of one impurity at the origin. Translation of each impurity to its position gives

$$V_{\mathbf k'\mathbf k}=U_{\mathbf k'\mathbf k}\sum_j e^{i(\mathbf k-\mathbf k')\cdot\mathbf R_j},\qquad V_{\mathbf k\mathbf k'}=V_{\mathbf k'\mathbf k}^* .$$

The second relation states that $V$ is Hermitian. The rate from $\mathbf k$ to $\mathbf k'\neq\mathbf k$ is written $W(\mathbf k\to\mathbf k')$ and is split into

$$W_{S,A}(\mathbf k\to\mathbf k')=\tfrac12\left[W(\mathbf k\to\mathbf k')\pm W(\mathbf k'\to\mathbf k)\right],$$

with the upper sign for the symmetric part $W_S$ and the lower sign for the antisymmetric part $W_A$. Each part is kept at its lowest non-vanishing order in $V$. Transport is described by the Boltzmann equation with these rates; field-induced changes of the collision process and coordinate shifts during a collision are left out of the model.

## 2. The antisymmetric rate

The golden rule with the transition operator reads

$$W(\mathbf k\to\mathbf k')=\frac{2\pi}{\hbar}|T_{\mathbf k'\mathbf k}|^2\,\delta(E_k-E_{k'}),$$

$$T_{\mathbf k'\mathbf k}=V_{\mathbf k'\mathbf k}+\sum_{\mathbf q}\frac{V_{\mathbf k'\mathbf q}V_{\mathbf q\mathbf k}}{E_k-E_q+i0^+}+\dots$$

**Second order.** The term $|V_{\mathbf k'\mathbf k}|^2$ equals $|V_{\mathbf k\mathbf k'}|^2$ because $V$ is Hermitian. It therefore contributes to $W_S$ and gives $W_A=0$.

**Third order.** The cross term in $|T_{\mathbf k'\mathbf k}|^2$ is

$$2\,\mathrm{Re}\sum_{\mathbf q}\frac{X_{\mathbf q}}{E_k-E_q+i0^+},\qquad X_{\mathbf q}=V_{\mathbf k\mathbf k'}V_{\mathbf k'\mathbf q}V_{\mathbf q\mathbf k},$$

where $V_{\mathbf k'\mathbf k}^*=V_{\mathbf k\mathbf k'}$ was used. The denominator is resolved by

$$\frac{1}{x+i0^+}=\mathrm P\frac1x-i\pi\delta(x).$$

Since $\mathrm{Re}(-i\pi X_{\mathbf q})=\pi\,\mathrm{Im}X_{\mathbf q}$, the cross term becomes

$$2\sum_{\mathbf q}\left[\mathrm P\frac{\mathrm{Re}X_{\mathbf q}}{E_k-E_q}+\pi\,\mathrm{Im}X_{\mathbf q}\,\delta(E_k-E_q)\right].$$

Exchange of $\mathbf k$ and $\mathbf k'$ turns $X_{\mathbf q}$ into

$$V_{\mathbf k'\mathbf k}V_{\mathbf k\mathbf q}V_{\mathbf q\mathbf k'}=\left(V_{\mathbf k\mathbf k'}V_{\mathbf q\mathbf k}V_{\mathbf k'\mathbf q}\right)^*=X_{\mathbf q}^* .$$

On the energy shell $E_k=E_{k'}$ the denominator is unchanged. The principal-value term is thus even under the exchange, and the delta-function term is odd. Multiplication of the odd term by $2\pi/\hbar$ gives

$$W_A(\mathbf k\to\mathbf k')=\frac{4\pi^2}{\hbar}\sum_{\mathbf q}\mathrm{Im}\left(V_{\mathbf k\mathbf k'}V_{\mathbf k'\mathbf q}V_{\mathbf q\mathbf k}\right)\delta(E_k-E_q)\,\delta(E_k-E_{k'}).\tag{1}$$

All three states in (1) lie on the same energy shell.

**Sum rule.** Summation of (1) over $\mathbf k'$ produces a double sum over $\mathbf k'$ and $\mathbf q$. Interchange of these two summation variables leaves the delta functions together unchanged and replaces the triple product by its complex conjugate. The double sum equals its own negative, and hence

$$\sum_{\mathbf k'}W_A(\mathbf k\to\mathbf k')=0.\tag{2}$$

## 3. Average over impurity positions

The second-order rate contains the phases $e^{i(\mathbf k-\mathbf k')\cdot(\mathbf R_j-\mathbf R_l)}$. For $\mathbf k'\ne\mathbf k$ their average is 1 if $j=l$ and 0 otherwise. Therefore

$$W_S(\mathbf k\to\mathbf k')=\frac{2\pi}{\hbar}N_i|U_{\mathbf k'\mathbf k}|^2\,\delta(E_k-E_{k'}).\tag{3}$$

The triple product in (1) contains three impurity indices, with the phase

$$e^{i(\mathbf k'-\mathbf k)\cdot\mathbf R_j}\,e^{i(\mathbf q-\mathbf k')\cdot\mathbf R_l}\,e^{i(\mathbf k-\mathbf q)\cdot\mathbf R_p}.$$

Three cases cover the sum.

- **All indices equal.** The exponents add to zero. Each impurity contributes 1, and the total is $N_i$.
- **Two indices equal.** The factor with the unpaired index averages to zero unless its own wave-vector difference vanishes. The condition $\mathbf k'=\mathbf k$ is excluded. For $\mathbf q=\mathbf k'$ the product is $|U_{\mathbf k\mathbf k'}|^2U_{\mathbf k'\mathbf k'}$, and for $\mathbf q=\mathbf k$ it is $|U_{\mathbf k\mathbf k'}|^2U_{\mathbf k\mathbf k}$. Both are real, since diagonal elements of a Hermitian operator are real, and they drop out of the imaginary part.
- **All indices different.** The average requires $\mathbf k'=\mathbf k$, which is excluded.

The averaged antisymmetric rate at third order is consequently linear in the number of impurities:

$$W_A(\mathbf k\to\mathbf k')=\frac{4\pi^2}{\hbar}N_i\sum_{\mathbf q}\mathrm{Im}\left(U_{\mathbf k\mathbf k'}U_{\mathbf k'\mathbf q}U_{\mathbf q\mathbf k}\right)\delta(E_k-E_q)\,\delta(E_k-E_{k'}).\tag{4}$$

In a box of unit volume $N_i$ is numerically $n_i$.

## 4. Collision term and scaling with impurity density

The one-particle density matrix of independent electrons obeys a linear equation of motion. The collision term is accordingly taken linear in the occupation $f$, without blocking factors:

$$C[f]_{\mathbf k}=\sum_{\mathbf k'}\left[W(\mathbf k'\to\mathbf k)f_{\mathbf k'}-W(\mathbf k\to\mathbf k')f_{\mathbf k}\right].$$

Insertion of $W=W_S+W_A$ and of $W_A(\mathbf k'\to\mathbf k)=-W_A(\mathbf k\to\mathbf k')$ gives

$$C[f]_{\mathbf k}=\sum_{\mathbf k'}W_S(\mathbf k\to\mathbf k')(f_{\mathbf k'}-f_{\mathbf k})-\sum_{\mathbf k'}W_A(\mathbf k\to\mathbf k')f_{\mathbf k'},\tag{5}$$

because the remaining term, proportional to $f_{\mathbf k}$, vanishes by (2). A function of energy alone makes both sums zero, so the Fermi function $f_0(E)$ is stationary.

In a steady electric field $\boldsymbol{\mathcal E}$, let $f=f_0+\delta f$. To first order in the field,

$$-e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}=C[\delta f]_{\mathbf k}.\tag{6}$$

By (3) and (4), $C=n_iK$ with an operator $K$ that does not depend on $n_i$. Suppose that (6) determines $\delta f$ up to a function of energy, which carries no current. The left side of (6) does not contain $n_i$, so the current-carrying part of $\delta f$ is proportional to $1/n_i$. Every component of the conductivity tensor then varies as $1/n_i$, and every component of its inverse, the resistivity tensor, varies as $n_i$. When $n_i$ is changed at fixed $U$,

$$\sigma_{xy}\propto\sigma_{xx},\qquad \rho_{xy}\propto\rho_{xx},\qquad \frac{\sigma_{xy}}{\sigma_{xx}}\ \text{independent of } n_i.\tag{7}$$

## 5. An impurity with a polarised moment

To obtain the coefficient in (7), let every impurity carry a moment $M$ along $\hat{\mathbf z}$. On the Fermi surface its matrix element is modelled by

$$U_{\mathbf k'\mathbf k}=\frac1{L^3}\left[u+iw\,\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf k}')\right],\tag{8}$$

with real $u$ and $w$. Exchange of $\mathbf k$ and $\mathbf k'$ reverses the cross product, and complex conjugation reverses the factor $i$, so (8) is Hermitian. The first term is isotropic. The second is an orbital coupling in the $p$ wave, since $L_z=-i\,\partial/\partial\varphi'$ acting on $\hat{\mathbf k}'\cdot\hat{\mathbf k}$ gives $i\,\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf k}')$.

Time reversal maps $\mathbf k$ to $-\mathbf k$ and $M$ to $-M$. It requires

$$U_{\mathbf k'\mathbf k}[M]=U_{-\mathbf k,-\mathbf k'}[-M].$$

The cross product in (8) changes sign between the two sides. Hence $u$ is even and $w$ is odd in $M$.

Let $g$ be the density of states per spin and volume at the Fermi energy. For any function $F$ of direction,

$$\sum_{\mathbf q}\delta(E-E_q)F(\hat{\mathbf q})=L^3g\,\langle F\rangle_{\hat{\mathbf q}},\qquad g=\frac{mk_F}{2\pi^2\hbar^2},$$

where the angle brackets denote the average over the unit sphere. The intermediate sum in (4) needs

$$\left\langle\left[u+iw\,\hat{\mathbf z}\cdot(\hat{\mathbf q}\times\hat{\mathbf k}')\right]\left[u+iw\,\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf q})\right]\right\rangle_{\hat{\mathbf q}} .$$

Terms linear in $\hat{\mathbf q}$ average to zero. For the quadratic term,

$$\hat{\mathbf z}\cdot(\hat{\mathbf q}\times\hat{\mathbf k}')=\hat{\mathbf q}\cdot(\hat{\mathbf k}'\times\hat{\mathbf z}),\qquad \hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf q})=-\hat{\mathbf q}\cdot(\hat{\mathbf k}\times\hat{\mathbf z}),$$

and $\langle\hat q_a\hat q_b\rangle=\delta_{ab}/3$. The average is

$$u^2+\frac{w^2}{3}\,\hat{\mathbf k}_\perp\cdot\hat{\mathbf k}'_\perp,$$

where $\perp$ marks the components normal to $\hat{\mathbf z}$. This expression is real. The imaginary part of the triple product comes from the remaining factor, $U_{\mathbf k\mathbf k'}=L^{-3}[u-iw\,\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf k}')]$.

From here on all quantities are kept to first order in $w$. Equations (3) and (4) become

$$W_S=\frac{2\pi n_i}{\hbar L^3}u^2\,\delta(E_k-E_{k'}),$$

$$W_A(\mathbf k\to\mathbf k')=-\frac{4\pi^2n_i}{\hbar L^3}\,g\,u^2w\,\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf k}')\,\delta(E_k-E_{k'}).\tag{9}$$

For $w>0$ the electrons turn preferentially clockwise when viewed against $\hat{\mathbf z}$, that is, from positive $z$.

## 6. Solution of the Boltzmann equation

Take $\boldsymbol{\mathcal E}$ in the $xy$ plane and try $\delta f=\mathbf A(E)\cdot\hat{\mathbf k}$, with $\mathbf A$ in the same plane. In the symmetric part of (5), the incoming term averages to zero. The outgoing term gives $-\delta f/\tau$ with

$$\frac1\tau=\frac{2\pi}{\hbar}n_i\,g\,u^2.\tag{10}$$

The antisymmetric part requires

$$\left\langle\hat{\mathbf z}\cdot(\hat{\mathbf k}\times\hat{\mathbf k}')\,(\mathbf A\cdot\hat{\mathbf k}')\right\rangle_{\hat{\mathbf k}'}=\frac13\mathbf A\cdot(\hat{\mathbf z}\times\hat{\mathbf k})=\frac13\hat{\mathbf k}\cdot(\mathbf A\times\hat{\mathbf z}).$$

The minus sign in (5) cancels the minus sign in (9). The contribution to $C[\delta f]$ is therefore $+\hat{\mathbf k}\cdot(\mathbf A\times\hat{\mathbf z})/\tau_H$, with

$$\frac1{\tau_H}=\frac{4\pi^2}{3\hbar}n_i\,g^2u^2w.\tag{11}$$

Both rates are linear in $n_i$. Their ratio is

$$\theta\equiv\frac{\tau}{\tau_H}=\frac{2\pi}{3}\,g\,w.\tag{12}$$

Here $\tau_H$ carries the sign of $w$. Equation (6) holds for every direction $\hat{\mathbf k}$ if

$$\mathbf A-\theta\,\mathbf A\times\hat{\mathbf z}=-e\,v\,\tau\left(-\frac{\partial f_0}{\partial E}\right)\boldsymbol{\mathcal E}.\tag{13}$$

The trial form is thus a solution. The current density is

$$\mathbf j=-\frac{2e}{L^3}\sum_{\mathbf k}\mathbf v\,\delta f=-\frac{2e}{3}\int g(E)\,v\,\mathbf A\,dE .$$

In the degenerate limit $-\partial f_0/\partial E=\delta(E-E_F)$. Multiplication of (13) by $-2e\,g\,v/3$ and integration over energy give

$$\mathbf j-\theta\,\mathbf j\times\hat{\mathbf z}=\sigma_0\boldsymbol{\mathcal E},\qquad \sigma_0=\frac{2e^2}{3}g\,v_F^2\tau=\frac{ne^2\tau}{m}.\tag{14}$$

The last equality follows from $v_F=\hbar k_F/m$ and the electron density $n=k_F^3/3\pi^2$.

Since $\mathbf j\times\hat{\mathbf z}=(j_y,-j_x)$, equation (14) can be written as

$$\begin{pmatrix}\mathcal E_x\\ \mathcal E_y\end{pmatrix}=\frac1{\sigma_0}\begin{pmatrix}1&-\theta\\ \theta&1\end{pmatrix}\begin{pmatrix}j_x\\ j_y\end{pmatrix}.$$

The matrix with its prefactor is the resistivity tensor. Its inverse is

$$\frac{\sigma_0}{1+\theta^2}\begin{pmatrix}1&\theta\\-\theta&1\end{pmatrix}.$$

To first order in $w$, and hence in $\theta$, the results are

$$\sigma_{xx}=\sigma_0,\qquad \sigma_{xy}=\theta\sigma_0,\qquad \rho_{xx}=\frac1{\sigma_0},\qquad \rho_{yx}=-\rho_{xy}=\frac{\theta}{\sigma_0},$$

$$\tan\theta_H\equiv\frac{\sigma_{xy}}{\sigma_{xx}}=\frac{\rho_{yx}}{\rho_{xx}}=\frac{2\pi}{3}\,g\,w.\tag{15}$$

Equation (15) contains neither $n_i$ nor $u$. Reversal of the moment reverses $w$ and with it the Hall angle.

If a further isotropic, symmetric mechanism adds to (10) a rate $1/\tau'>0$ that does not depend on $n_i$, the angle becomes

$$\tan\theta_H=\frac{1/\tau_H}{1/\tau+1/\tau'},$$

which depends on $n_i$ for $w\neq0$. The transverse resistivity $\rho_{yx}=m/(ne^2\tau_H)$ is unchanged by this addition and stays linear in $n_i$.

## 7. Numerical illustration: a metal line with polarised impurities

Consider a model metal line with dilute impurities described by (8). All its parameters are assumed, and the results belong to the model. The assumed electron density is 6 × 10²² cm$^{-3}$, with one conduction electron per host site and the free-electron mass. The assumed impurity strengths are $u=$ 10 eV Å$^3$ and $w=$ 0.1 eV Å$^3$. The moments are fully aligned with $\hat{\mathbf z}$, and the impurities are the sole scatterers.

The Fermi wave number is $k_F=(3\pi^2n)^{1/3}=$ 12.1 nm$^{-1}$. The density of states per spin is $g=$ 8.05 eV$^{-1}$ nm$^{-3}$. Equation (12) then gives

$\theta=2\pi gw/3=$ 0.00169, or a Hall angle of 1.69 mrad.

Two impurity fractions $x$, with $n_i=xn$, are compared. Equations (10), (11) and (14) yield the following values.

| Quantity | $x=$ 0.1 % | $x=$ 0.4 % |
|---|---:|---:|
| $1/\tau$ (s$^{-1}$) | 4.61 × 10¹¹ | 1.84 × 10¹² |
| $1/\tau_H$ (s$^{-1}$) | 7.78 × 10⁸ | 3.11 × 10⁹ |
| $\rho_{xx}$ (nΩ m) | 0.273 | 1.09 |
| $\rho_{yx}$ (nΩ m) | 4.60 × 10⁻⁴ | 0.00184 |
| $\sigma_{xx}$ (S/m) | 3.67 × 10⁹ | 9.17 × 10⁸ |
| $\sigma_{xy}$ (S/m) | 6.18 × 10⁶ | 1.55 × 10⁶ |
| $\sigma_{xy}/\sigma_{xx}$ | 0.00169 | 0.00169 |

The fourfold increase in impurity fraction multiplies both resistivities by 4 and divides both conductivities by 4. Their ratio, and therefore the Hall angle, is the same in the two columns.